# Steady Nucleation Flux Ahead of a Regrowth Front: a numerical check

```python
"""
Steady Becker-Doering nucleation flux in an amorphous layer.
Result under test:  J = 1 / sum_{n=1}^{N-1} 1/(beta_n C_n)
  n        atoms in a crystalline cluster; N is the removal size
  beta_n   attachment rate per cluster (1/s)
  alpha_n  detachment rate per cluster (1/s)
  C_n      zero-flux reference population (1/cm^3), defined by
           beta_n C_n = alpha_{n+1} C_{n+1}
  f_n      actual population, with f_1 = C_1 and f_N = 0
  W_n      cluster free energy (eV) = a n^(2/3) - n dmu
Arrays are indexed by n; entry 0 is unused.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

mp.mp.dps = 50
KB = const.k / const.e                  # eV/K
VOL = 0.02                             # nm^3 per atom
DMU = 0.10                             # eV per atom
SIGMA = 1.5                            # eV/nm^2
TEMP = 873.0                           # K
Q_JUMP = 2.7                           # eV
PREFACTOR = 2e16                       # 1/s
N_CUT = 150
LAYER = 200.0                          # nm
AREA_ONE = (36 * np.pi) ** (1 / 3) * VOL ** (2 / 3)   # nm^2
SITES = 1e21 / VOL                     # 1/cm^3


def energy(n, dmu=DMU, sigma=SIGMA):
    return sigma * AREA_ONE * n ** (2 / 3) - n * dmu


def jump_rate(temp=TEMP):
    return PREFACTOR * np.exp(-Q_JUMP / (KB * temp))


def model(size, dmu=DMU, sigma=SIGMA, temp=TEMP):
    """Attachment, detachment, reference population up to n = size."""
    n = np.arange(size + 1, dtype=float)
    w = energy(n, dmu, sigma)
    attach = 4 * n ** (2 / 3) * jump_rate(temp)
    detach = np.zeros(size + 1)
    detach[2:] = attach[1:-1] * np.exp((w[2:] - w[1:-1]) / (KB * temp))
    return attach, detach, SITES * np.exp(-w / (KB * temp))


def flux_sum(attach, ref):
    return 1 / np.sum(1 / (attach[1:-1] * ref[1:-1]))


def steady_elimination(attach, detach, f_one):
    """Solve the steady balance equations from the rates alone."""
    size = len(attach) - 1
    b = [mp.mpf(float(x)) for x in attach]
    a = [mp.mpf(float(x)) for x in detach]
    ratio = [mp.mpf(0)] * (size + 1)
    for n in range(size - 1, 1, -1):
        ratio[n] = b[n - 1] / (b[n] + a[n] - a[n + 1] * ratio[n + 1])
    f = [mp.mpf(0)] * (size + 1)
    f[1] = mp.mpf(float(f_one))
    for n in range(2, size):
        f[n] = ratio[n] * f[n - 1]
    bonds = [b[n] * f[n] - a[n + 1] * f[n + 1] for n in range(1, size)]
    return np.array([float(x) for x in f]), np.array([float(x) for x in bonds])


# Symbolic five-size chain with arbitrary positive rates
b1, b2, b3, b4, a2, a3, a4, a5, c1 = sp.symbols(
    "b1 b2 b3 b4 a2 a3 a4 a5 c1", positive=True)
x2, x3, x4 = sp.symbols("x2 x3 x4")
sol = sp.solve([b1 * c1 - (b2 + a2) * x2 + a3 * x3,
                b2 * x2 - (b3 + a3) * x3 + a4 * x4,
                b3 * x3 - (b4 + a4) * x4], [x2, x3, x4], dict=True)[0]
c2 = b1 * c1 / a2
c3 = b2 * c2 / a3
c4 = b3 * c3 / a4
series = 1 / (b1 * c1) + 1 / (b2 * c2) + 1 / (b3 * c3) + 1 / (b4 * c4)
assert sp.simplify(b4 * sol[x4] - 1 / series) == 0

# Full chain: steady balance equations against the sum and partial sums
beta, alpha, ref = model(N_CUT)
flux = flux_sum(beta, ref)
f_solved, bond_flux = steady_elimination(beta, alpha, ref[1])
assert np.allclose(bond_flux, flux, rtol=1e-8, atol=0)
terms = 1 / (beta[1:-1] * ref[1:-1])
g = np.zeros(N_CUT + 1)
g[1:-1] = flux * np.cumsum(terms[::-1])[::-1]
f_steady = g * ref
assert np.allclose(f_steady[1:-1], f_solved[1:-1], rtol=1e-8, atol=0)

# Time evolution from a layer without clusters larger than one atom
dt, steps = 0.05, 1200
band = np.zeros((3, N_CUT - 2))
band[0, 1:] = -dt * alpha[3:N_CUT]
band[1] = 1 + dt * (beta[2:N_CUT] + alpha[2:N_CUT])
band[2, :-1] = -dt * beta[2:N_CUT - 1]
f_time = np.zeros(N_CUT - 2)
lag_time = 0.0
for _ in range(steps):
    rhs = f_time.copy()
    rhs[0] += dt * beta[1] * ref[1]
    f_time = solve_banded((1, 1), band, rhs)
    exit_flux = beta[N_CUT - 1] * f_time[-1]
    lag_time += dt * (1 - exit_flux / flux)
assert abs(exit_flux / flux - 1) < 1e-6
lag = np.sum(f_steady[2:-1] * (1 - g[2:-1])) / flux
assert abs(lag_time / lag - 1) < 1e-4

# Critical cluster and saddle approximation
kt = KB * TEMP
a_surf = SIGMA * AREA_ONE
n_crit = (2 * a_surf / (3 * DMU)) ** 3
w_crit = n_crit * DMU / 2
fine = np.linspace(1, N_CUT, 200001)
w_fine = energy(fine)
assert abs(fine[np.argmax(w_fine)] - n_crit) < 0.01
assert abs(w_fine.max() - w_crit) < 1e-6
curvature = -(2 / 9) * a_surf * n_crit ** (-4 / 3)
step = 0.1
curv_fd = (energy(n_crit + step) - 2 * energy(n_crit)
           + energy(n_crit - step)) / step ** 2
assert abs(curv_fd / curvature - 1) < 1e-4
zeld = np.sqrt(-curvature / (2 * np.pi * kt))
beta_crit = 4 * n_crit ** (2 / 3) * jump_rate()
c_crit = SITES * np.exp(-w_crit / kt)
flux_saddle = zeld * beta_crit * c_crit
assert abs(flux_saddle / flux - 1) < 0.05   # leading-order expansion

# Bottleneck: slow selected bonds tenfold, keeping detailed balance
sizes = np.arange(N_CUT + 1)
near = (energy(sizes.astype(float)) > w_crit - kt) & (sizes > 0)
share = flux * np.sum(terms[near[1:-1]])


def slowed_flux(mask):
    slow = beta.copy()
    slow[mask] /= 10
    back = np.zeros_like(slow)
    back[2:] = slow[1:-1] * ref[1:-1] / ref[2:]
    return steady_elimination(slow, back, ref[1])[1][-1]


slow_small = slowed_flux((sizes > 0) & (sizes <= 15)) / flux
slow_near = slowed_flux(near) / flux
assert slow_small > 0.98 and slow_near < 0.2

# Removal size, and absence of a flux without a driving force
beta_l, _, ref_l = model(400)
flux_limit = flux_sum(beta_l, ref_l)
return_prob = flux_limit * np.sum(1 / (beta_l[N_CUT:-1] * ref_l[N_CUT:-1]))
assert return_prob < 1e-6 and abs(flux / flux_limit - 1) < 1e-6
cuts = {}
for size in (60, 80, 100):
    b_c, _, c_c = model(size)
    cuts[size] = flux_sum(b_c, c_c) / flux_limit
for drive in (0.0, -0.02):
    undriven = []
    for size in (50, 100):
        b_u, a_u, c_u = model(size, dmu=drive)
        undriven.append(steady_elimination(b_u, a_u, c_u[1])[1][-1])
    assert 0 < undriven[1] < 1e-10 * undriven[0]

# Front speed from the net gain of a very large cluster
speed = 4 * VOL * jump_rate() / AREA_ONE * (1 - np.exp(-DMU / kt))  # nm/s
big = 1e9
loss = 4 * (big - 1) ** (2 / 3) * jump_rate() * np.exp(
    (energy(big) - energy(big - 1)) / kt)
gain = 4 * big ** (2 / 3) * jump_rate() - loss


def radius(n):
    return (3 * VOL * n / (4 * np.pi)) ** (1 / 3)


dr_dn = (radius(big * 1.0001) - radius(big * 0.9999)) / (0.0002 * big)
assert abs(gain * dr_dn / speed - 1) < 5e-3   # remaining curvature effect

# Competition between the moving front and nucleation
t_regrow = LAYER / speed
speed_cm, layer_cm = speed * 1e-7, LAYER * 1e-7
areal = flux * layer_cm ** 2 / (2 * speed_cm)
extended = np.pi / 3 * flux * speed_cm ** 3 * t_regrow ** 4
# Unswept thickness integrated over time, instead of over depth
remaining = quad(lambda x: 1 - x, 0, 1)[0] * layer_cm * t_regrow
assert abs(flux * remaining / areal - 1) < 1e-8
volume = quad(lambda x: 4 * np.pi / 3 * (1 - x) ** 3, 0, 1)[0]
volume *= flux * (speed_cm * t_regrow) ** 3 * t_regrow
assert abs(volume / extended - 1) < 1e-8

# Size of neglected or uncertain effects
held = np.sum(sizes * f_steady) / SITES
one_factor = np.exp(energy(1.0) / kt)
bulk_gpa, misfit = 100.0, 0.02
strain = 0.5 * bulk_gpa * 1e9 * misfit ** 2 * VOL * 1e-27 / const.e


def changed(**kw):
    b_x, _, c_x = model(400, **kw)
    return flux_sum(b_x, c_x) / flux_limit


strain_factor = changed(dmu=DMU - strain)
sigma_factor = changed(sigma=1.05 * SIGMA)
temp_factor = changed(temp=TEMP + 5)

print(f"Temperature: {TEMP:.0f} K")
print(f"Thermal energy kT: {kt:.5f} eV")
print(f"Atomic volume: {VOL:.3f} nm^3")
print(f"Site density: {SITES:.3e} cm^-3")
print(f"Driving energy per atom: {DMU:.3f} eV")
print(f"Interface energy: {SIGMA:.2f} eV/nm^2")
print(f"One-atom area s_1: {AREA_ONE:.4f} nm^2")
print(f"Surface coefficient a: {a_surf:.4f} eV")
print(f"Jump barrier: {Q_JUMP:.2f} eV")
print(f"Jump prefactor: {PREFACTOR:.1e} s^-1")
print(f"Jump rate: {jump_rate():.4f} s^-1")
print(f"Removal size N: {N_CUT} atoms")
print(f"Critical size: {n_crit:.2f} atoms")
print(f"Critical radius: {radius(n_crit):.3f} nm")
print(f"Barrier W*: {w_crit:.4f} eV")
print(f"Barrier W*/kT: {w_crit / kt:.2f} (no unit)")
print("n | W eV | beta s^-1 | C cm^-3 | 1/(beta C) cm^3 s | f/C")
for n in (1, 20, 45, 80, 120):
    print(f"{n} | {energy(float(n)):.4f} | {beta[n]:.2f} | {ref[n]:.3e}"
          f" | {terms[n - 1]:.3e} | {g[n]:.3e}")
print(f"Sum of terms: {np.sum(terms):.4e} cm^3 s")
print(f"Steady flux from sum: {flux:.4e} cm^-3 s^-1")
print(f"Flux from balance equations: {bond_flux[-1]:.4e} cm^-3 s^-1")
print(f"Flux after {dt * steps:.0f} s evolution: {exit_flux:.4e} cm^-3 s^-1")
print(f"Zeldovich factor: {zeld:.5f} (no unit)")
print(f"Attachment at critical size: {beta_crit:.2f} s^-1")
print(f"Reference population at critical size: {c_crit:.4e} cm^-3")
print(f"Saddle flux: {flux_saddle:.4e} cm^-3 s^-1")
print(f"Saddle flux / sum flux: {flux_saddle / flux:.4f}")
print(f"Sizes within kT of top: {sizes[near][0]} to {sizes[near][-1]} atoms")
print(f"Their share of the sum: {100 * share:.1f} %")
print(f"Flux ratio, n<=15 slowed tenfold: {slow_small:.4f}")
print(f"Flux ratio, top slowed tenfold: {slow_near:.4f}")
for size, value in cuts.items():
    print(f"Flux ratio to large-N limit, N={size}: {value:.6f}")
print(f"Return probability from N={N_CUT}: {return_prob:.2e}")
print(f"Time lag at N={N_CUT}: {lag:.3f} s")
print(f"Front speed: {speed:.4f} nm/s")
print(f"Layer thickness: {LAYER:.0f} nm")
print(f"Regrowth time: {t_regrow:.1f} s")
print(f"Lag / regrowth time: {100 * lag / t_regrow:.2f} %")
print(f"Crystallites before sweep: {areal:.3e} cm^-2")
print(f"Extended fraction at end, bulk with no front: {extended:.4f}")
print(f"Atoms held in clusters n<N: {100 * held:.3f} %")
print(f"Flux factor if W_1 is set to zero: {one_factor:.1f}")
print(f"Strain inputs: {bulk_gpa:.0f} GPa, volume misfit {misfit:.2f}")
print(f"Strain energy upper bound: {1000 * strain:.3f} meV/atom")
print(f"Flux factor at that strain bound: {strain_factor:.3f}")
print(f"Flux factor, interface energy +5 %: {sigma_factor:.3e}")
print(f"Flux factor, temperature +5 K: {temp_factor:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 873 K
Thermal energy kT: 0.07523 eV
Atomic volume: 0.020 nm^3
Site density: 5.000e+22 cm^-3
Driving energy per atom: 0.100 eV
Interface energy: 1.50 eV/nm^2
One-atom area s_1: 0.3563 nm^2
Surface coefficient a: 0.5345 eV
Jump barrier: 2.70 eV
Jump prefactor: 2.0e+16 s^-1
Jump rate: 5.1771 s^-1
Removal size N: 150 atoms
Critical size: 45.24 atoms
Critical radius: 0.600 nm
Barrier W*: 2.2619 eV
Barrier W*/kT: 30.07 (no unit)
n | W eV | beta s^-1 | C cm^-3 | 1/(beta C) cm^3 s | f/C
1 | 0.4345 | 20.71 | 1.552e+20 | 3.112e-22 | 1.000e+00
20 | 1.9381 | 152.58 | 3.241e+11 | 2.022e-14 | 9.984e-01
45 | 2.2619 | 261.99 | 4.375e+09 | 8.724e-13 | 5.090e-01
80 | 1.9233 | 384.48 | 3.944e+11 | 6.594e-15 | 1.327e-03
120 | 1.0032 | 503.81 | 8.085e+16 | 2.455e-20 | 3.500e-09
Sum of terms: 2.2130e-11 cm^3 s
Steady flux from sum: 4.5188e+10 cm^-3 s^-1
Flux from balance equations: 4.5188e+10 cm^-3 s^-1
Flux after 60 s evolution: 4.5188e+10 cm^-3 s^-1
Zeldovich factor: 0.03948 (no unit)
Attachment at critical size: 262.92 s^-1
Reference population at critical size: 4.3740e+09 cm^-3
Saddle flux: 4.5405e+10 cm^-3 s^-1
Saddle flux / sum flux: 1.0048
Sizes within kT of top: 32 to 60 atoms
Their share of the sum: 84.9 %
Flux ratio, n<=15 slowed tenfold: 0.9982
Flux ratio, top slowed tenfold: 0.1158
Flux ratio to large-N limit, N=60: 1.092995
Flux ratio to large-N limit, N=80: 1.001329
Flux ratio to large-N limit, N=100: 1.000004
Return probability from N=150: 1.40e-14
Time lag at N=150: 1.730 s
Front speed: 0.8547 nm/s
Layer thickness: 200 nm
Regrowth time: 234.0 s
Lag / regrowth time: 0.74 %
Crystallites before sweep: 1.057e+08 cm^-2
Extended fraction at end, bulk with no front: 0.0886
Atoms held in clusters n<N: 0.355 %
Flux factor if W_1 is set to zero: 322.3
Strain inputs: 100 GPa, volume misfit 0.02
Strain energy upper bound: 2.497 meV/atom
Flux factor at that strain bound: 0.210
Flux factor, interface energy +5 %: 8.966e-03
Flux factor, temperature +5 K: 1.452
ALL CHECKS PASSED
```
